Thomas-Fermi screening and plasma frequency of the relativistic electron gas

**The gas in which every electron moves at the speed of light**

Take a uniform electron gas so dense that almost every electron has momentum far above mc. The energy of an electron with wavevector k is then E = ck, and its velocity has magnitude c whatever its momentum. Hartree atomic units are used, with ħ = m = e = 1, a Coulomb potential 1/r and c = 137.036. The gas is at zero temperature, is not spin-polarized, and is neutralized by a rigid positive background. Two electrons occupy each wavevector inside a sphere of radius kF, so

n = 2 (4πkF³/3)/(2π)³ = kF³/(3π²).

First place a weak static charge in the gas. Let φ be the total electrostatic potential, so that an electron has potential energy −φ. In equilibrium the energy of the highest occupied state is the same everywhere. Where φ is positive, the kinetic energy at the local Fermi surface is therefore higher by φ, and the density is higher by

δn = φ dn/dμ,

where μ is the Fermi energy of the undisturbed gas. The extra electrons carry charge density −δn. Away from the external charge, Poisson's equation ∇²φ = −4π(−δn) becomes

∇²φ = k_s² φ, k_s² = 4π dn/dμ.

This relation does not depend on the form of E(k). Here μ = c kF, hence dn/dμ = (dn/dkF)/c = kF²/(π²c), and

k_s² = 4kF²/(πc).

Now push all electrons with the same weak force, so that every wavevector gains the same small amount P along x. No electron can go faster; its velocity can only turn. If x̂·k = k cosθ, the velocity component v_x = c k_x/k changes by cP(1 − cos²θ)/k. Over directions, 1 − cos²θ averages to 2/3. Over the sphere, 1/k averages to (3/kF³)∫k dk = 3/(2kF). The mean velocity gained is

(2/3)(3/(2kF)) cP = cP/kF.

The gas responds as if each electron had mass kF/c, although the speed of none has changed. For particles of mass M the plasma frequency obeys ω_p² = 4πn/M, as derived below, so here ω_p² = 4πnc/kF.

At general density, with

β = kF/c, η = √(1 + β²),

the results to be derived are

k_s² = 4kFη/π, ω_p² = 4πn/η.

For β ≫ 1, η → kF/c and the two special results return. For β ≪ 1, η → 1 and the nonrelativistic formulas return. Note that β is the Fermi momentum divided by mc, not the Fermi velocity divided by c.

**First derivation: equilibrium and a displaced Fermi sphere**

The energy including rest energy is

E(k) = c√(k² + c²) = c²γ, γ = √(1 + k²/c²).

Differentiation gives the velocity

v = dE/dk = ck/√(k² + c²) = k/γ.

At the Fermi surface γ = η, so μ = c²η and vF = kF/η. The density of states follows from dn/dkF = kF²/π²:

dn/dμ = (dn/dkF)/(dμ/dkF) = (kF²/π²)/vF = kFη/π².

Inserting this in k_s² = 4π dn/dμ gives

k_s² = 4kFη/π.

Relativity lowers the Fermi velocity at a given density. More states then lie in a given energy interval, and screening becomes stronger.

For a point charge Z, write φ = u/r. Since ∇²(u/r) = u″/r for a spherical function, the screening equation is u″ = k_s²u. The solution that vanishes at infinity and approaches Z/r near the charge is

φ = Z exp(−k_s r)/r.

Two conditions enter. The linear relation needs a small change of the local Fermi wavevector, φ/vF ≪ kF. Close to a point charge this fails, at distances of order Z/(vF kF) or less. In addition, a local Fermi wavevector has a meaning only if φ varies slowly over the distance 1/kF. The exponential law therefore needs k_s ≪ kF, and even then it describes only the slowly varying part of the potential.

For the oscillation, displace all electrons by X along x relative to the background. In a slab, this leaves positive charge nX per unit area on the left face and negative charge on the right face. The field inside points to the right:

F = 4πnX.

An electron has charge −1, so every wavevector changes at the same rate,

dP/dt = −F = −4πnX.

The Fermi sphere moves rigidly in wavevector space. To first order in P, the mean velocity is P times the average of ∂v_x/∂k_x over the sphere. The divergence theorem converts the volume integral to a surface integral:

∫ (∂v_x/∂k_x) d³k = ∮ v_x cosθ dS = vF ∮ cos²θ dS = vF 4πkF²/3.

Here v_x = vF cosθ on the surface, and cos²θ averages to 1/3. Division by the volume 4πkF³/3 gives

average of ∂v_x/∂k_x = vF/kF = 1/η.

Thus dX/dt = P/η. One more time derivative gives

d²X/dt² = (1/η) dP/dt = −(4πn/η)X,

which is harmonic motion with

ω_p² = 4πn/η.

With a mass M in place of η, the same steps give the 4πn/M used in the opening.

It may seem odd that one number η represents electrons with different γ. Differentiating v_x = k_x/γ, with ∂γ/∂k_x = k_x/(c²γ), gives

∂v_x/∂k_x = 1/γ − k_x²/(c²γ³).

For motion along x, k_x² = k² = c²(γ² − 1), and the result is 1/γ³. For motion across x it is 1/γ. Averaged over directions, the inverse mass is one third of the first plus two thirds of the second. At β = 1, Gauss-Legendre integration over the occupied sphere gives mean values 0.5228 for 1/γ³ and 0.7993 for 1/γ. Hence

0.5228/3 + 2(0.7993)/3 = 0.7071 = 1/√2,

which is 1/η. Shifting a filled sphere changes the occupation only at its surface, and this is why the surface value of γ determines the result.

**Second derivation: one response function for both limits**

The second route follows the electrons in a potential that varies in space and time,

φ(r,t) = φ exp[i(q·r − ωt)].

Let f(r,k,t) be the occupation of a state of wavevector k near r. Without collisions, f is constant along a trajectory. The force on an electron is +∇φ, because its potential energy is −φ. Therefore

∂f/∂t + v·∇f + ∇φ·∂f/∂k = 0.

Write f = f₀ + f₁, where f₀ is the filled sphere and f₁ is proportional to φ. The occupation f₀ is a downward step in energy, so ∂f₀/∂k = −v δ(E − μ), with δ the Dirac function. The terms of first order are

−iωf₁ + i(q·v)f₁ − iφ(q·v)δ(E − μ) = 0,

and hence

f₁ = φ δ(E − μ) (q·v)/(q·v − ω).

Sum f₁ over all states. The Dirac function places every contribution on the Fermi surface, where q·v = q vF x and x is the cosine of the angle between q and v. The sum of δ(E − μ) over states per volume is dn/dμ. With s = ω/(q vF),

δn = φ (dn/dμ) L(s), L(s) = ½∫₋₁¹ x/(x − s) dx.

The integrand is 1 + s/(x − s). For s > 1 the integral is

L(s) = 1 − (s/2) ln[(s + 1)/(s − 1)].

If ρ is an external charge density, Poisson's equation reads q²φ = 4π(ρ − δn). Moving the induced part to the left gives q²εφ = 4πρ, with

ε(q,ω) = 1 + (k_s²/q²)L(s), k_s² = 4π dn/dμ = 4kFη/π.

In the static limit s = 0, the integral itself gives L = 1, so ε = 1 + k_s²/q². The potential of a point charge is then

φ(q) = 4πZ/(q²ε) = 4πZ/(q² + k_s²),

the Fourier transform of Z exp(−k_s r)/r. This is the screening found before.

In the opposite limit, q goes to zero at fixed ω, and s becomes large. The logarithm has the series

ln[(s + 1)/(s − 1)] = 2[1/s + 1/(3s³) + 1/(5s⁵) + …],

so that

L(s) = −1/(3s²) − 1/(5s⁴) − ….

The leading term gives

ε = 1 − k_s²vF²/(3ω²).

A free longitudinal oscillation has a field without an external charge, which requires ε = 0. Therefore

ω_p² = k_s²vF²/3 = (4kFη/π)(kF²/η²)/3 = 4kF³/(3πη).

Since 4πn = 4kF³/(3π), this is again ω_p² = 4πn/η.

The next term of the series gives the dependence on wavelength. With 1/s² = q²vF²/ω², the condition ε = 0 becomes

ω² = ω_p²[1 + (3/5)q²vF²/ω² + …].

In the small correction, ω² may be replaced by ω_p², and vF² = 3ω_p²/k_s². To leading order,

ω² = ω_p²[1 + (9/5)q²/k_s²].

The two results are thus opposite limits of one response. Static screening needs ω ≪ q vF, so that electrons cross a wavelength many times while the field changes. The plasma frequency needs ω ≫ q vF, so that they hardly move across it in one period.

**A gas with kF = c**

Choose β = 1. Then kF = 137.036, η = √2 = 1.41421, and

n = 137.036³/(3π²) = 8.691 × 10⁴ bohr⁻³.

The screening wavevector follows from

k_s² = 4(137.036)(1.41421)/π = 246.8, k_s = 15.7 bohr⁻¹.

The screening length is 1/k_s = 0.0637 bohr, or 3.37 pm. The plasma frequency follows from

ω_p² = 4π(8.691 × 10⁴)/1.41421 = 7.723 × 10⁵, ω_p = 879 hartree,

or 23.9 keV. At the same density, the nonrelativistic formulas give 13.2 bohr⁻¹ and 1045 hartree. Relativity raises k_s and lowers ω_p by the same factor √η = 1.19.

The linear relation near a point charge can be judged too. With vF = 96.9, the distance Z/(vF kF) is Z/13300 bohr, which is about 0.0012Z screening lengths. For moderate Z the nonlinear region is small.

The ratio to the Fermi wavevector shows where the screening formula is useful:

k_s²/kF² = 4η/(πkF) = 4/(πvF).

An ordinary metallic density, with one electron in a sphere of radius 3 bohr, has vF = 0.640 and k_s/kF = 1.41. The potential would then vary faster than the local description allows, and the formula is only qualitative. There η − 1 is 1.1 × 10⁻⁵, so relativity is irrelevant. For β = 0.5, 1 and 10, the ratio k_s/kF is 0.144, 0.115 and 0.0966. Because vF cannot exceed c, it does not fall below √(4/(πc)) = 0.0964. Beyond β = 10, further compression hardly improves the separation of lengths.

The plasma frequency also has a limit relative to the Fermi energy. From μ = c²η and ω_p² = 4kF³/(3πη),

ω_p²/μ² = 4β³/(3πcη³) = (4/(3πc))(vF/c)³.

The ratio ω_p/μ is 0.033 at β = 1 and tends to 0.0557 at high density.

**What each derivation assumes**

Both derivations treat the electrons as independent particles in their mean electrostatic field. Exchange and correlation are left out. The Coulomb energy of neighbours is of order kF and the kinetic scale is vF kF, so the expansion parameter is about 1/vF. It is 0.01 at β = 1 and 1.6 at the metallic density. The digits in the example are those of the mean-field model. For k_s the first-order exchange correction is of relative order 1/vF, with a prefactor that can be well below one. For the plasma frequency at q → 0 this estimate does not apply in the nonrelativistic limit. There the forces between electrons cancel in the total momentum, which is proportional to the mean velocity, so exchange and correlation leave ω_p unchanged however large 1/vF is. At β = 1 the velocity of an electron is no longer proportional to its momentum, and this argument does not exclude a correction to ω_p. First-order exchange through the Coulomb potential alone changes dμ/dkF by about 0.3 percent at β = 1, and k_s by half of that.

The static half of the first derivation assumes equilibrium and slow variation in space. It does not ask how equilibrium is reached, and collisions do not matter. If μ(n) included exchange and correlation, the same steps would hold with the changed dn/dμ. The second derivation reaches the static result from trajectories without collisions, and its density of states is that of independent electrons.

The displaced sphere assumes a uniform field and equal shifts of all wavevectors. It says nothing about finite wavelength. The kinetic equation supplies the dispersion, at the price of neglecting collisions and of requiring q ≪ kF. At q → 0, electron-electron collisions would not alter ω_p to first order at zero temperature. They drive the gas toward a drifting equilibrium, with occupation f₀(E − V·k) for drift velocity V. Its first-order change is (V·k)δ(E − μ). That of the displaced sphere is (P·v)δ(E − μ). On the Fermi surface v = k/η, so the two coincide for V = P/η.

Both derivations also keep only states of positive energy. The Dirac equation has negative-energy states too, and the filled sphere blocks transitions from them. For ω well below 2c², the effect can be found from perturbation theory. A transition of energy D contributes to ε in proportion to 1/(D − ω) + 1/(D + ω), which is 2/D for small ω. At small q, D = 2E. The squared overlap of a positive-energy state at k with a negative-energy state at k + q, summed over spins, is the trace of the product of their projectors. It equals 1 − cosα, where α is the angle between the vectors (ck, c²) and (ck + cq, c²). For small q this is

α²/2 = (c²q²/(2E²))(1 − v²x²/c²).

The blocked transitions thus lower ε by

Δ = (4π/q²) ∫ d³k/(2π)³ (c²q²/(2E²))(1 − v²x²/c²)/E,

taken over the occupied sphere. Replace x² by its average 1/3 and set k = ct:

Δ = (1/(πc)) ∫₀^β [(2/3)t²/(1 + t²)^(3/2) + (1/3)t²/(1 + t²)^(5/2)] dt
 = (1/(πc)) [(2/3)(arsinh β − β/η) + β³/(9η³)].

At β = 1 the bracket is 0.155 and Δ = 3.6 × 10⁻⁴. The plasma condition becomes 1 − Δ − ω_p²/ω² = 0, which raises the frequency by the fraction Δ/2, about 0.02 percent. In the static condition the blocked transitions alone would turn the decay constant of the potential into k_s/√(1 − Δ), but this is not the whole correction. The decay constant is fixed at |q| of order k_s, where the terms of relative order q²/kF² dropped by the kinetic equation change ε by a numerical factor times k_s²/kF² = 4/(πvF). This scale is 0.013 at β = 1. In the static random-phase response of the positive-energy states the factor is about −0.16 there, so these terms lower ε by 2.1 × 10⁻³, about six times Δ. At β = 10 they lower it by nearly the same amount, which is then less than Δ = 3.4 × 10⁻³. The polarization of the empty vacuum is omitted as well. Its constant part is contained in the measured charge, and the rest vanishes as q and ω go to zero.

Numbers in the example were calculated in double precision.
